# Binary Sum Tree for Selecting and Updating Oxygen Hops, Against Linear Search: a numerical check

```python
"""Binary sum tree for kinetic Monte Carlo of oxygen hops, against linear search.

Result under test: with N event rates r_i stored as leaves of a binary tree whose
parents hold the sum of their children, one event is selected with probability
r_i / R (R = sum of all rates) in depth = ceil(log2 N) steps, and the rates changed
by one hop are rewritten in a number of additions that grows only as the depth,
provided that the interaction is short-ranged.

Model: neutral vacancies on the fcc oxygen sublattice of NiO, periodic box.
An oxygen ion hops into a neighbouring vacancy with the rate
    ATTEMPT * exp(-(BARRIER + dE/2) / KT),
dE = change of the pair energy, REPULSION for each neighbouring vacancy pair.
Site coordinates are integers in units of half the lattice constant, with even sum.
"""
import math
import random
import time
from functools import lru_cache
import numpy as np
from scipy import constants as const

TEMPERATURE = 1000.0        # K
BARRIER = 2.0               # eV, rough
REPULSION = 0.10            # eV, rough
ATTEMPT = 1.0e13            # 1/s, rough
LATTICE = 0.418             # nm, rough
SITES_PER_VACANCY = 128
KT = const.k * TEMPERATURE / const.e
BASE_RATE = ATTEMPT * math.exp(-BARRIER / KT)
HOP_LENGTH = LATTICE / math.sqrt(2.0)

DIRECTIONS = [(a, b, 0) for a in (1, -1) for b in (1, -1)]
DIRECTIONS += [(a, 0, b) for a in (1, -1) for b in (1, -1)]
DIRECTIONS += [(0, a, b) for a in (1, -1) for b in (1, -1)]
# rate as a function of the change in the number of neighbouring pairs, offset 12
RATE_TABLE = [ATTEMPT * math.exp(-(BARRIER + 0.5 * REPULSION * change) / KT)
              for change in range(-12, 13)]


class SumTree:
    """Leaves hold rates; node 1 is the root; children of p are 2p and 2p+1."""
    stride = 16             # leaves reserved per vacancy, 12 of them used

    def __init__(self, n_leaves):
        self.depth = max(1, (n_leaves - 1).bit_length())
        self.first = 1 << self.depth
        self.node = [0.0] * (2 * self.first)

    def total(self):
        return self.node[1]

    def write(self, start, values):
        node = self.node
        low = self.first + start
        high = low + len(values) - 1
        node[low:high + 1] = values
        while low > 1:
            low >>= 1
            high >>= 1
            for parent in range(low, high + 1):
                node[parent] = node[2 * parent] + node[2 * parent + 1]

    def select(self, x):
        node, first, p = self.node, self.first, 1
        while p < first:
            p *= 2
            left = node[p]
            if x >= left and node[p + 1] > 0.0:   # never enter an empty branch
                x -= left
                p += 1
        return p - first


class LinearScan:
    """Plain list of rates, summed and searched from the start."""
    stride = 12

    def __init__(self, n_leaves):
        self.rate = [0.0] * n_leaves

    def total(self):
        return sum(self.rate)

    def write(self, start, values):
        self.rate[start:start + len(values)] = values

    def select(self, x):
        for i, r in enumerate(self.rate):
            if x < r:
                return i
            x -= r
        return max(i for i, r in enumerate(self.rate) if r > 0.0)


class VectorScan:
    """Linear work as well, but done by compiled array routines."""
    stride = 12

    def __init__(self, n_leaves):
        self.rate = np.zeros(n_leaves)

    def total(self):
        self.cumulative = np.cumsum(self.rate)
        return float(self.cumulative[-1])

    def write(self, start, values):
        self.rate[start:start + len(values)] = values

    def select(self, x):
        return int(np.searchsorted(self.cumulative, x, side="right"))


def site_coordinates(cells):
    index = np.arange(4 * cells ** 3)
    x = index // (2 * cells * cells)
    y = (index // cells) % (2 * cells)
    z = 2 * (index % cells) + (x + y) % 2
    return np.stack([x, y, z], axis=1)


@lru_cache(maxsize=None)
def neighbour_table(cells):
    xyz = site_coordinates(cells)
    columns = []
    for step in DIRECTIONS:
        q = (xyz + np.array(step)) % (2 * cells)
        columns.append((q[:, 0] * 2 * cells + q[:, 1]) * cells + q[:, 2] // 2)
    return np.stack(columns, axis=1).tolist()


class OxygenHops:
    def __init__(self, cells, vacancy_sites, store_type, seed):
        self.nbr = neighbour_table(cells)
        self.site = list(vacancy_sites)
        self.owner = [-1] * len(self.nbr)         # vacancy at a site, or -1
        self.vacant_near = [0] * len(self.nbr)    # vacant neighbours of a site
        for v, s in enumerate(self.site):
            self.owner[s] = v
            for b in self.nbr[s]:
                self.vacant_near[b] += 1
        self.store = store_type(store_type.stride * len(self.site))
        for v in range(len(self.site)):
            self.refresh(v)
        self.rng = random.Random(seed)
        self.clock = 0.0
        self.shift = [[0, 0, 0] for _ in self.site]
        self.touched = 0
        self.event_sum = 0

    def refresh(self, v):
        s = self.site[v]
        near, owner = self.vacant_near, self.owner
        offset = 11 - near[s]
        self.store.write(v * self.store.stride,
                         [RATE_TABLE[near[t] + offset] if owner[t] < 0 else 0.0
                          for t in self.nbr[s]])

    def hop(self):
        total = self.store.total()
        event = self.store.select(self.rng.random() * total)
        waiting = -math.log(1.0 - self.rng.random()) / total
        self.clock += waiting
        v, direction = divmod(event, self.store.stride)
        self.event_sum += 12 * v + direction + 1
        nbr, owner, near = self.nbr, self.owner, self.vacant_near
        old = self.site[v]
        new = nbr[old][direction]
        owner[old], owner[new], self.site[v] = -1, v, new
        for b in nbr[old]:
            near[b] -= 1
        for b in nbr[new]:
            near[b] += 1
        moved = self.shift[v]
        for axis in range(3):
            moved[axis] += DIRECTIONS[direction][axis]
        affected = {owner[b] for c in (old, new) for a in nbr[c] for b in nbr[a]}
        affected.discard(-1)
        for w in affected:
            self.refresh(w)
        self.touched += len(affected)
        return waiting


# ---- selection probabilities: every threshold of an integer-rate example
rng = random.Random(11)
weights = [rng.choice([0, 0, 1, 2, 7, 30]) for _ in range(37)]
tree = SumTree(len(weights))
tree.write(0, [float(w) for w in weights])
scan = LinearScan(len(weights))
scan.write(0, [float(w) for w in weights])
hits = [0] * len(weights)
for threshold in range(sum(weights)):
    chosen = tree.select(float(threshold))
    assert chosen == scan.select(float(threshold))
    hits[chosen] += 1
assert hits == weights
print(f"integer test: {len(weights)} leaves, {sum(weights)} thresholds, all correct")


# ---- operation counts, observed while the unchanged code runs
class CountingList(list):
    reads = 0
    writes = 0

    def __getitem__(self, key):
        self.reads += 1
        return list.__getitem__(self, key)

    def __setitem__(self, key, value):
        if isinstance(key, int):
            self.writes += 1
        list.__setitem__(self, key, value)


print("vacancies, depth, additions: one leaf / 12 leaves; max reads to select")
for n_vac in (16, 100, 1024, 8192):
    tree = SumTree(16 * n_vac)
    for v in range(n_vac):
        tree.write(16 * v, [1.0] * 12)
    tree.node = CountingList(tree.node)
    tree.write(16 * (n_vac // 3) + 5, [1.0])
    single = tree.node.writes
    tree.node.writes = 0
    tree.write(16 * (n_vac // 3), [1.0] * 12)
    block = tree.node.writes
    most_reads = 0
    for j in range(200):
        tree.node.reads = 0
        tree.select((j + 0.5) / 200 * 12 * n_vac)
        most_reads = max(most_reads, tree.node.reads)
    depth = math.ceil(math.log2(16 * n_vac))
    assert single == depth and block == depth + 8 and most_reads <= 2 * depth
    print(f"  {n_vac:5d}  {depth:3d}  {single:3d} / {block:3d}  {most_reads:3d}")

# ---- rounding: recomputed parents against a running total
tree = SumTree(1024)
plain = [0.0] * 1024
running = 0.0
for step in range(20000):
    i = rng.randrange(1024)
    value = 10.0 ** rng.uniform(-3, 13)
    running += value - plain[i]
    plain[i] = value
    tree.write(i, [value])
for i in range(1024):
    value = rng.uniform(0.5, 1.5)
    running += value - plain[i]
    plain[i] = value
    tree.write(i, [value])
reference = math.fsum(plain)
tree_error = abs(tree.total() / reference - 1.0)
running_error = abs(running / reference - 1.0)
assert tree_error <= (tree.depth + 2) * 2.0 ** -53
assert running_error > 1e-6
print(f"relative error of total: tree {tree_error:.1e}, running sum {running_error:.1e}")

# ---- rounding can send a bare descent to a leaf of zero rate
ulp = 2.0 ** -52
tree = SumTree(4)
tree.write(0, [1.5 * ulp, 0.0, 1.0 + 2.0 * ulp, 0.0])
x_start = (1.0 - 2.0 ** -53) * tree.total()
assert x_start < tree.total()
x, p = x_start, 1
while p < tree.first:
    p *= 2
    if x >= tree.node[p]:
        x -= tree.node[p]
        p += 1
bare_leaf = p - tree.first
safe_leaf = tree.select(x_start)
assert tree.node[tree.first + bare_leaf] == 0.0
assert tree.node[tree.first + safe_leaf] > 0.0
print(f"rounding trap: bare descent leaf {bare_leaf} (rate 0), guarded leaf {safe_leaf}")

# ---- stored rates after many hops against brute-force pair energies
cells = 3
model = OxygenHops(cells, random.Random(5).sample(range(4 * cells ** 3), 20), SumTree, 6)
for _ in range(2000):
    model.hop()
xyz = site_coordinates(cells)


def pair_energy(sites):
    r = xyz[np.array(sites)]
    d = np.abs(r[:, None, :] - r[None, :, :])
    d = np.minimum(d, 2 * cells - d)
    return REPULSION * np.count_nonzero((d ** 2).sum(axis=2) == 2) / 2


energy_now = pair_energy(model.site)
worst = 0.0
for v in range(20):
    for k, step in enumerate(DIRECTIONS):
        goal = (xyz[model.site[v]] + np.array(step)) % (2 * cells)
        target = int(np.flatnonzero((xyz == goal).all(axis=1))[0])
        stored = model.store.node[model.store.first + 16 * v + k]
        if target in model.site:
            assert stored == 0.0
        else:
            trial = list(model.site)
            trial[v] = target
            change = pair_energy(trial) - energy_now
            direct = ATTEMPT * math.exp(-(BARRIER + change / 2) / KT)
            worst = max(worst, abs(stored / direct - 1.0))
assert worst < 1e-10
print(f"240 stored rates after 2000 hops: worst relative error {worst:.1e}")

# ---- two vacancies in 32 sites: Boltzmann weight and first contact time
states = [tuple(int(c) for c in r) for r in site_coordinates(2)][1:]


def touching(r):
    return sum(min(c, 4 - c) ** 2 for c in r) == 2


boltzmann = [math.exp(-REPULSION * touching(r) / KT) for r in states]
contact_exact = sum(b for b, r in zip(boltzmann, states) if touching(r)) / sum(boltzmann)
apart = [r for r in states if not touching(r)]
matrix = np.zeros((len(apart), len(apart)))
for i, r in enumerate(apart):
    for step in DIRECTIONS:
        goal = tuple((a + b) % 4 for a, b in zip(r, step))
        rise = REPULSION if touching(goal) else 0.0
        rate = 2.0 * ATTEMPT * math.exp(-(BARRIER + rise / 2) / KT)
        matrix[i, i] += rate
        if not touching(goal):
            matrix[i, apart.index(goal)] -= rate
first_exact = np.linalg.solve(matrix, np.ones(len(apart)))[apart.index((2, 0, 0))]

far_site = [tuple(int(c) for c in r) for r in site_coordinates(2)].index((2, 0, 0))
model = OxygenHops(2, [0, far_site], SumTree, 21)
fractions = []
for _ in range(40):
    together = elapsed = 0.0
    for _ in range(750):
        in_contact = model.vacant_near[model.site[0]] > 0
        wait = model.hop()
        elapsed += wait
        together += wait * in_contact
    fractions.append(together / elapsed)
contact_kmc = np.mean(fractions)
contact_sem = np.std(fractions, ddof=1) / math.sqrt(len(fractions))
assert abs(contact_kmc - contact_exact) < 4.5 * contact_sem and contact_sem < 0.01
times = []
for run in range(4000):
    model = OxygenHops(2, [0, far_site], SumTree, 1000 + run)
    while model.vacant_near[model.site[0]] == 0:
        model.hop()
    times.append(model.clock)
first_kmc = np.mean(times)
first_sem = np.std(times, ddof=1) / math.sqrt(len(times))
assert abs(first_kmc - first_exact) < 4.5 * first_sem
print(f"contact probability: KMC {contact_kmc:.4f} +- {contact_sem:.4f}, "
      f"Boltzmann {contact_exact:.4f}")
print(f"first contact (ms): KMC {1e3 * first_kmc:.4f} +- {1e3 * first_sem:.4f}, "
      f"master eq. {1e3 * first_exact:.4f}")


# ---- benchmark of the stores alone: one selection and one block of 12 rewritten
def store_time(store_type, n_vac, repeats):
    source = random.Random(3)
    stride = store_type.stride
    store = store_type(stride * n_vac)
    for v in range(n_vac):
        store.write(stride * v, [BASE_RATE * source.uniform(0.6, 1.4) for _ in range(12)])
    block = [BASE_RATE] * 12
    fractions_u = [(j + 0.5) / repeats for j in range(repeats)]
    source.shuffle(fractions_u)
    best = math.inf
    for _ in range(3):
        begin = time.perf_counter()
        for u in fractions_u:
            event = store.select(u * store.total())
            store.write(event // stride * stride, block)
        best = min(best, (time.perf_counter() - begin) / repeats)
    return 1e6 * best


print("store alone, us per select+rewrite: rates, tree, linear scan, array cumsum")
table = []
for n_vac in (16, 128, 1024, 8192):
    row = (store_time(SumTree, n_vac, 2000),
           store_time(LinearScan, n_vac, 2000 if n_vac < 1000 else 100),
           store_time(VectorScan, n_vac, 500))
    table.append(row)
    print(f"  {12 * n_vac:6d}  {row[0]:8.2f}  {row[1]:9.2f}  {row[2]:8.2f}")
tree_growth = table[-1][0] / table[0][0]
scan_growth = table[-1][1] / table[0][1]
assert tree_growth < 10 and scan_growth > 50
assert table[-1][0] < min(table[-1][1:])
print(f"growth of time for 512 times more rates: tree {tree_growth:.2f}, "
      f"scan {scan_growth:.0f}")

# ---- worked example: complete hops in NiO boxes, both searches on equal random numbers
print(f"T = {TEMPERATURE:.0f} K, kT = {KT:.5f} eV, barrier = {BARRIER:.1f} eV, "
      f"repulsion = {REPULSION:.2f} eV")
print(f"attempt frequency = {ATTEMPT:.0e} Hz, lattice constant = {LATTICE:.3f} nm")
print(f"hop length = {HOP_LENGTH:.4f} nm, isolated hop rate = {BASE_RATE:.1f} 1/s")
table8 = neighbour_table(8)
region = {b for c in (0, table8[0][0]) for a in table8[c] for b in table8[a]}
print(f"sites whose vacancies may change rates in one hop: {len(region)}")
print("complete hop, us: box edge (nm), vacancies, tree, linear scan")
HOPS = 3000
for cells in (8, 16, 32):
    n_sites = 4 * cells ** 3
    start_sites = random.Random(8).sample(range(n_sites), n_sites // SITES_PER_VACANCY)
    runs, spent = [], []
    for kind in (SumTree, LinearScan):
        model = OxygenHops(cells, start_sites, kind, 77)
        begin = time.perf_counter()
        for _ in range(HOPS):
            model.hop()
        spent.append(1e6 * (time.perf_counter() - begin) / HOPS)
        runs.append(model)
    assert runs[0].site == runs[1].site
    assert abs(runs[0].clock / runs[1].clock - 1.0) < 1e-9
    print(f"  {cells * LATTICE:6.2f}  {len(start_sites):5d}  {spent[0]:7.1f}  {spent[1]:7.1f}")
assert spent[0] < spent[1]
print(f"same trajectory from both searches over {HOPS} hops in each box")
model = runs[0]
n_vac = len(model.site)
mean_reads = model.event_sum / HOPS
expected_reads = (12 * n_vac + 1) / 2
assert abs(mean_reads / expected_reads - 1.0) < 0.05
print(f"mean leaves read by linear scan: {mean_reads:.0f}, (N+1)/2 = {expected_reads:.1f}")

model.shift = [[0, 0, 0] for _ in model.site]
model.clock, model.touched = 0.0, 0
LONG = 40000
for _ in range(LONG):
    model.hop()
squares = (np.array(model.shift) ** 2).sum(axis=1) * (LATTICE / 2) ** 2
to_cm2 = 1e-14
diffusion = squares.mean() / (6 * model.clock) * to_cm2
diffusion_sem = squares.std(ddof=1) / math.sqrt(n_vac) / (6 * model.clock) * to_cm2
dilute = 2 * BASE_RATE * HOP_LENGTH ** 2 * to_cm2
# tolerance: sampling error of a few percent plus a density effect of a few percent
assert abs(diffusion / dilute - 1.0) < 0.15
print(f"long run: {LONG} hops, simulated time {1e3 * model.clock:.3f} ms")
print(f"mean time between hops in the box: {1e9 * model.clock / LONG:.2f} ns")
print(f"mean number of vacancies refreshed per hop: {model.touched / LONG:.3f}")
print(f"vacancy diffusion: {diffusion:.3e} +- {diffusion_sem:.1e} cm2/s")
print(f"dilute value 2 k l^2: {dilute:.3e} cm2/s")
print(f"time to spread 10 nm rms along one axis: {100 * to_cm2 / (2 * diffusion):.3f} s")

# ---- size of what the model leaves out
PERMITTIVITY = 12.0         # relative, rough
NICKEL_BARRIER = 1.5        # eV, rough
spacing = (SITES_PER_VACANCY * LATTICE ** 3 / 4) ** (1 / 3)
coulomb = 4 * const.e / (4 * math.pi * const.epsilon_0 * PERMITTIVITY * 1e-9)
quantum = const.h * ATTEMPT / (const.k * TEMPERATURE)
print(f"if charged +2 (permittivity {PERMITTIVITY:.0f}): {coulomb / LATTICE:.2f} eV at "
      f"{LATTICE:.3f} nm, {coulomb / spacing:.2f} eV at {spacing:.2f} nm")
print(f"barrier error of 0.1 eV changes the rate by a factor {math.exp(0.1 / KT):.2f}")
print(f"tunnelling (Wigner) raises the rate by {100 * quantum ** 2 / 24:.2f} percent")
print(f"nickel hop, barrier {NICKEL_BARRIER:.1f} eV: faster by a factor "
      f"{math.exp((BARRIER - NICKEL_BARRIER) / KT):.0f}")
print("done: every assertion held")
```

Printed output:

```
integer test: 37 leaves, 265 thresholds, all correct
vacancies, depth, additions: one leaf / 12 leaves; max reads to select
     16    8    8 /  16   15
    100   11   11 /  19   19
   1024   14   14 /  22   25
   8192   17   17 /  25   30
relative error of total: tree 0.0e+00, running sum 3.7e-03
rounding trap: bare descent leaf 3 (rate 0), guarded leaf 2
240 stored rates after 2000 hops: worst relative error 0.0e+00
contact probability: KMC 0.1640 +- 0.0030, Boltzmann 0.1652
first contact (ms): KMC 0.1938 +- 0.0038, master eq. 0.1943
store alone, us per select+rewrite: rates, tree, linear scan, array cumsum
     192      8.15       9.68     11.49
    1536     10.53      79.35     15.94
   12288     15.35     656.03     58.95
   98304     21.90   14209.58    408.65
growth of time for 512 times more rates: tree 2.69, scan 1468
T = 1000 K, kT = 0.08617 eV, barrier = 2.0 eV, repulsion = 0.10 eV
attempt frequency = 1e+13 Hz, lattice constant = 0.418 nm
hop length = 0.2956 nm, isolated hop rate = 832.6 1/s
sites whose vacancies may change rates in one hop: 74
complete hop, us: box edge (nm), vacancies, tree, linear scan
    3.34     16     48.4     46.7
    6.69    128     81.0    146.3
   13.38   1024     84.0    777.4
same trajectory from both searches over 3000 hops in each box
mean leaves read by linear scan: 6083, (N+1)/2 = 6144.5
long run: 40000 hops, simulated time 3.987 ms
mean time between hops in the box: 99.67 ns
mean number of vacancies refreshed per hop: 1.485
vacancy diffusion: 1.413e-12 +- 3.7e-14 cm2/s
dilute value 2 k l^2: 1.455e-12 cm2/s
time to spread 10 nm rms along one axis: 0.354 s
if charged +2 (permittivity 12): 1.15 eV at 0.418 nm, 0.36 eV at 1.33 nm
barrier error of 0.1 eV changes the rate by a factor 3.19
tunnelling (Wigner) raises the rate by 0.96 percent
nickel hop, barrier 1.5 eV: faster by a factor 331
done: every assertion held
```
